# The C8 dispersion coefficient from dipole and quadrupole response at imaginary frequency: a numerical check

```python
# Result under test (Gaussian units), orientation-averaged dispersion:
#   E = -C6/R^6 - C8/R^8 - ...
#   C6 = (3 hbar/pi) Int alpha1_A alpha1_B dw
#   C8 = (15 hbar/2 pi) Int [alpha1_A alpha2_B + alpha2_A alpha1_B] dw
# alpha1, alpha2: mean dipole and quadrupole polarizabilities at frequency iw,
# with quadrupole components normalized so that Q20 = sum q (3z^2 - r^2)/2.
# Internally hbar = m = e = 1 (hartree, bohr); printed units are on each line.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.spatial.transform import Rotation
from scipy.special import gammainc
from scipy.linalg import eigh, cholesky
from pyscf import gto, scf, mp, ao2mo

EV = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9
LIGHT = 1 / const.fine_structure
KT = const.k * 300.0 / const.e / EV


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def quad(rr):
    """Five real quadrupole components from second moments rr[i, j]."""
    s3 = np.sqrt(3.0)
    return np.array([rr[2, 2] - (rr[0, 0] + rr[1, 1]) / 2,
                     s3 * rr[0, 2], s3 * rr[1, 2],
                     s3 / 2 * (rr[0, 0] - rr[1, 1]), s3 * rr[0, 1]])


# Frequency quadrature on (0, infinity)
node, wt = np.polynomial.legendre.leggauss(100)
freq = 0.5 * (1 + node) / (1 - node)
wfreq = wt * 1.0 / (1 - node) ** 2


def integral(f):
    return float(np.sum(wfreq * f))


# ---- 1. Bare Coulomb law between rotated sets of transition charges ----
# The 60 icosahedral rotations average tensors up to rank 5 exactly.
rot = Rotation.create_group("I").as_matrix()
assert len(rot) == 60
zhat = np.array([0.0, 0.0, 1.0])
rng = np.random.default_rng(3)


def coulomb_times_R(pa, qa, pb, qb, t):
    """R * V for all pairs of rotations, with t = 1/R."""
    a = np.einsum("gij,pj->gpi", rot, pa)
    b = np.einsum("gij,pj->gpi", rot, pb)
    u = b[None, :, None, :, :] - a[:, None, :, None, :]
    inv = 1 / np.linalg.norm(zhat + t * u, axis=-1)
    return np.einsum("ghpq,p,q->gh", inv, qa, qb)


def random_charges(n):
    q = rng.normal(size=n)
    return 0.5 * rng.normal(size=(n, 3)), q - q.mean()


def moments2(p, q):
    dip = q @ p
    qu = quad(np.einsum("p,pi,pj->ij", q, p, p))
    return dip @ dip, qu @ qu


pa, qa = random_charges(4)
pb, qb = random_charges(4)


def mean_V2_R6(t):
    return np.mean((coulomb_times_R(pa, qa, pb, qb, t) / t**2) ** 2)


ts = np.array([0.01, 0.015, 0.02, 0.025])
series = np.linalg.solve(np.vander(ts**2, increasing=True),
                         np.array([mean_V2_R6(t) for t in ts]))
dA, kA = moments2(pa, qa)
dB, kB = moments2(pb, qb)
factor6 = series[0] / (dA / 3 * dB / 3)
factor8 = series[1] / (dA / 3 * kB / 5 + kA / 5 * dB / 3)
assert close(factor6, 6, 1e-5) and close(factor8, 15, 1e-3)
odd = (mean_V2_R6(0.01) - mean_V2_R6(-0.01)) / 0.02
assert abs(odd) < 1e-5 * series[0]          # no averaged R^-7 term

# Permanent quadrupoles: charges with inversion symmetry have no dipole
p1, q1 = random_charges(4)
p2, q2 = random_charges(4)
p1, q1 = np.vstack([p1, -p1]), np.tile(q1, 2)
p2, q2 = np.vstack([p2, -p2]), np.tile(q2, 2)
th1, th2 = moments2(p1, q1)[1], moments2(p2, q2)[1]
t = 0.005
align = np.mean((coulomb_times_R(p1, q1, p2, q2, t) / t**4) ** 2)
assert close(align, 14 / 5 * th1 * th2, 5e-3)
vec = zhat - t * np.einsum("gij,pj->gpi", rot, p1)
field = np.einsum("p,gpi->gi", q1,
                  vec / np.linalg.norm(vec, axis=-1)[..., None] ** 3) / t**2
assert close(np.mean(np.sum(field**2, axis=1)), 3 * th1, 5e-3)

# ---- 2. Two unequal isotropic oscillators: explicit sum over states ----
eA, eB = 10.0, 15.0                         # quanta in eV
wA, wB = eA / EV, eB / EV
levels = 5
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
ladder = sp.csr_matrix(ladder + ladder.T)


def position(axis, w):
    left = sp.identity(levels**axis)
    right = sp.identity(levels ** (5 - axis))
    return sp.kron(sp.kron(left, ladder), right).tocsr() / np.sqrt(2 * w)


ux, uy, uz = [position(k + 3, wB) - position(k, wA) for k in range(3)]


def rho2(v):
    return ux @ (ux @ v) + uy @ (uy @ v)


def z2(v):
    return uz @ (uz @ v)


ground = np.zeros(levels**6)
ground[0] = 1.0
v3 = z2(ground) - rho2(ground) / 2
v4 = -(uz @ (z2(ground) - 1.5 * rho2(ground)))
v5 = (z2(z2(ground)) - 3 * z2(rho2(ground))
      + 3 / 8 * rho2(rho2(ground)))
quanta = np.indices((levels,) * 6).reshape(6, -1)
nA, nB = quanta[:3].sum(0), quanta[3:].sum(0)
both = (nA > 0) & (nB > 0)
inverse_gap = np.where(both, 1 / np.maximum(nA * wA + nB * wB, wA), 0)
sum6 = np.sum(v3**2 * inverse_gap)
sum8 = np.sum(v4**2 * inverse_gap)
sum8_AB = np.sum((v4**2 * inverse_gap)[(nA == 1) & (nB == 2)])
sum8_BA = np.sum((v4**2 * inverse_gap)[(nA == 2) & (nB == 1)])
cross = 2 * np.sum(v3 * v5 * inverse_gap)


def osc1(w):
    return 1 / (w**2 + freq**2)


def osc2(w):
    return 3 / (w * (4 * w**2 + freq**2))


osc6 = 3 / np.pi * integral(osc1(wA) * osc1(wB))
osc8_AB = 15 / (2 * np.pi) * integral(osc1(wA) * osc2(wB))
osc8_BA = 15 / (2 * np.pi) * integral(osc2(wA) * osc1(wB))
assert close(osc6, sum6, 1e-8)
assert close(osc8_AB, sum8_AB, 1e-8) and close(osc8_BA, sum8_BA, 1e-8)
assert close(osc8_AB + osc8_BA, sum8, 1e-8)
assert abs(cross) < 1e-10 * sum8
closed_AB = 45 / (8 * wA * wB**2 * (wA + 2 * wB))
closed_BA = 45 / (8 * wB * wA**2 * (wB + 2 * wA))
assert close(closed_AB, sum8_AB, 1e-8) and close(closed_BA, sum8_BA, 1e-8)

# ---- 3. Ethylene: time-dependent Hartree-Fock response ----
# C-C axis along z, molecular plane yz, inversion centre at the origin
r_cc, r_ch, ang = 0.133, 0.108, 121.0       # nm, nm, degrees (chosen)
zc = r_cc / 2 * 10
zh = zc - r_ch * 10 * np.cos(np.radians(ang))
yh = r_ch * 10 * np.sin(np.radians(ang))
atoms = [["C", (0, 0, s * zc)] for s in (1, -1)]
atoms += [["H", (0, p * yh, s * zh)] for s in (1, -1) for p in (1, -1)]
BASIS = "aug-cc-pvdz"


def make_molecule(extra_shells):
    carbon = gto.basis.load(BASIS, "C") + extra_shells
    return gto.M(atom=atoms, unit="Angstrom", verbose=0,
                 basis={"C": carbon, "H": BASIS})


def operators(mol, origin=(0.0, 0.0, 0.0)):
    n = mol.nao_nr()
    with mol.with_common_orig(origin):
        r = mol.intor("int1e_r", comp=3)
        rr = mol.intor("int1e_rr", comp=9).reshape(3, 3, n, n)
    return r, quad(rr)


def run_scf(mol, eri, h_core, start=None):
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.get_hcore = lambda *args: h_core
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
    mf.max_cycle = 100
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


class Response:
    """Poles and strengths of the coupled Hartree-Fock response."""

    def __init__(self, mf):
        nocc = mf.mol.nelectron // 2
        self.co, self.cv = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
        co, cv = self.co, self.cv
        o, v = co.shape[1], cv.shape[1]
        ovov = ao2mo.general(mf._eri, (co, cv, co, cv), compact=False)
        ovov = ovov.reshape(o, v, o, v)
        oovv = ao2mo.general(mf._eri, (co, co, cv, cv), compact=False)
        direct = oovv.reshape(o, o, v, v).transpose(0, 2, 1, 3)
        swap = ovov.transpose(0, 3, 2, 1)
        gap = mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]
        gap = np.diag(gap.ravel())
        plus = gap + (4 * ovov - direct - swap).reshape(o * v, o * v)
        minus = gap + (swap - direct).reshape(o * v, o * v)
        low = cholesky(minus, lower=True)
        square, vectors = eigh(low.T @ plus @ low)
        assert square[0] > 0
        self.pole = np.sqrt(square)
        self.trans = low @ vectors

    def strength(self, ops):
        ov = np.array([(self.co.T @ q @ self.cv).ravel() for q in ops])
        return 4 * (ov @ self.trans) ** 2

    def alpha(self, strength, w):
        return strength @ (1 / (self.pole[:, None] ** 2 + w**2))


mol = make_molecule([])
eri = mol.intor("int2e", aosym="s8")
h0 = scf.hf.get_hcore(mol)
mf = run_scf(mol, eri, h0)
resp = Response(mf)
dip_ops, quad_ops = operators(mol)
s1, s2 = resp.strength(dip_ops), resp.strength(quad_ops)
axyz = resp.alpha(s1, freq)
a1, a2 = axyz.mean(0), resp.alpha(s2, freq).mean(0)
zero = np.array([0.0])
static1 = resp.alpha(s1, zero)[:, 0]
static2 = resp.alpha(s2, zero)[:, 0]
c6 = 3 / np.pi * integral(a1 * a1)
half8 = 15 / (2 * np.pi) * integral(a1 * a2)
c8 = 2 * half8

# Double sum over excited states against the frequency integral
S1 = s1.mean(0) / (2 * resp.pole)
S2 = s2.mean(0) / (2 * resp.pole)
pair_gap = 1 / (resp.pole[:, None] + resp.pole[None, :])
assert close(c6, 6 * S1 @ pair_gap @ S1, 1e-6)
assert close(c8, 15 * (S1 @ pair_gap @ S2 + S2 @ pair_gap @ S1), 1e-6)

# Shift of one molecular centre, averaged over three directions
shift_nm = 0.05
shift = shift_nm / NM
moved = np.zeros_like(a2)
for axis in range(3):
    ops = operators(mol, tuple(shift * np.eye(3)[axis]))[1]
    moved += resp.alpha(resp.strength(ops), freq).mean(0) / 3
assert np.allclose(moved - a2, 2 * shift**2 * a1, rtol=1e-6, atol=1e-9)
dc8 = 15 / (2 * np.pi) * integral(a1 * (moved - a2))
assert close(dc8, 5 * shift**2 * c6, 1e-6)

# Static response from energies in finite fields (HF test, MP2 estimate)
dm0 = mf.make_rdm1()


def energies(extra):
    m = run_scf(mol, eri, h0 + extra, dm0)
    return np.array([m.e_tot, m.e_tot + mp.MP2(m).kernel()[0]])


e_zero = energies(0 * h0)


def finite_field(op, f, even):
    up = energies(f * op)
    down = up if even else energies(-f * op)
    return -(up + down - 2 * e_zero) / f**2


ff1 = np.array([finite_field(q, 0.002, True) for q in dip_ops])
ff2 = np.array([finite_field(q, 0.0002, k in (1, 2, 4))
                for k, q in enumerate(quad_ops)])
assert np.allclose(ff1[:, 0], static1, rtol=3e-3)
assert np.allclose(ff2[:, 0], static2, rtol=3e-3)
mp2_1, mp2_2 = ff1[:, 1].mean(), ff2[:, 1].mean()
al1, al2 = static1.mean(), static2.mean()

# Missing f functions on carbon
mol_f = make_molecule([[3, [0.3, 1.0]]])
mf_f = run_scf(mol_f, mol_f.intor("int2e", aosym="s8"),
               scf.hf.get_hcore(mol_f))
resp_f = Response(mf_f)
d_f, q_f = operators(mol_f)
a1_f = resp_f.alpha(resp_f.strength(d_f), freq).mean(0)
a2_f = resp_f.alpha(resp_f.strength(q_f), freq).mean(0)
c6_f = 3 / np.pi * integral(a1_f**2)
c8_f = 15 / np.pi * integral(a1_f * a2_f)

# Anisotropy of C6 at fixed orientations
T = np.array([1.0, 1.0, -2.0])
turned = np.einsum("gik,kw,gjk->gwij", rot, axyz, rot)
left = turned * T[:, None] * T[None, :] * wfreq[None, :, None, None]
c6_map = left.reshape(60, -1) @ turned.reshape(60, -1).T / (2 * np.pi)
assert close(c6_map.mean(), c6, 1e-8)
c6_end = integral(np.array([1, 1, 4]) @ axyz**2) / (2 * np.pi)
c6_stack = integral(np.array([4, 1, 1]) @ axyz**2) / (2 * np.pi)

# Permanent quadrupole, and the other neglected effects at distance R
pos, Z = mol.atom_coords(), mol.atom_charges()
theta = quad(np.einsum("p,pi,pj->ij", Z, pos, pos))
theta = theta - np.einsum("kij,ji->k", quad_ops, dm0)
theta2 = theta @ theta
c8_ind = 3 * al1 * theta2
R_nm = 0.6
R = R_nm / NM
meV = 1000 * EV
term6, term8 = c6 / R**6 * meV, c8 / R**8 * meV
thermal = 7 / 5 * theta2**2 / KT / R**10 * meV
qq10 = 70 / (2 * np.pi) * integral(a2**2) / R**10 * meV
homo = mf.mo_energy[mol.nelectron // 2 - 1]
decay = 2 * np.sqrt(-2 * homo)
damp6, damp8 = gammainc(7, decay * R), gammainc(9, decay * R)
e_mean = 4 * c6 / (3 * al1**2)
U6, U8 = EV * NM**6, EV * NM**8

print(f"Coulomb average, factor at R^-6: {factor6:.5f}")
print(f"Coulomb average, factor at R^-8: {factor8:.5f}")
print(f"Oscillator quanta A, B: {eA:.1f}, {eB:.1f} eV")
print(f"Oscillator C6: {osc6*U6:.4e} eV nm^6")
print(f"Oscillator C8, dipole A quadrupole B: {osc8_AB*U8:.4e} eV nm^8")
print(f"Oscillator C8, quadrupole A dipole B: {osc8_BA*U8:.4e} eV nm^8")
print(f"Oscillator C8, both: {(osc8_AB+osc8_BA)*U8:.4e} eV nm^8")
print(f"Oscillator C8, state sum: {sum8*U8:.4e} eV nm^8")
print(f"Ratio of the two assignments (BA/AB): {osc8_BA/osc8_AB:.4f}")
print(f"C2H4 C-C and C-H lengths: {r_cc:.3f}, {r_ch:.3f} nm")
print(f"C2H4 H-C-C angle: {ang:.1f} degrees")
print(f"Basis functions, excitations: {mol.nao_nr()}, {len(resp.pole)}")
print(f"HF energy of C2H4: {mf.e_tot*EV:.3f} eV")
print("Static dipole alpha x, y, z: "
      + ", ".join(f"{a*NM**3:.4e}" for a in static1) + " nm^3")
print(f"Static mean alpha1: {al1*NM**3:.4e} nm^3")
print(f"Static mean alpha2: {al2*NM**5:.4e} nm^5")
print(f"Finite-field HF mean alpha1: {ff1[:,0].mean()*NM**3:.4e} nm^3")
print(f"Finite-field HF mean alpha2: {ff2[:,0].mean()*NM**5:.4e} nm^5")
print(f"C2H4 pair C6: {c6*U6:.4e} eV nm^6 = {c6:.1f} atomic units")
print(f"C2H4 pair C8, one assignment: {half8*U8:.4e} eV nm^8")
print(f"C2H4 pair C8, both: {c8*U8:.4e} eV nm^8 = {c8:.0f} atomic units")
print(f"Length sqrt(C8/C6): {np.sqrt(c8/c6)*NM:.4f} nm")
print(f"Centre shift of one molecule: {shift_nm:.3f} nm")
print(f"C8 change from that shift: {dc8*U8:.4e} eV nm^8")
print(f"Distance R: {R_nm:.2f} nm")
print(f"C6/R^6 at R: {term6:.4f} meV")
print(f"C8/R^8 at R: {term8:.4f} meV")
print(f"Ratio of R^-8 to R^-6 term: {term8/term6:.4f}")
print(f"MP2 static mean alpha1: {mp2_1*NM**3:.4e} nm^3")
print(f"MP2 static mean alpha2: {mp2_2*NM**5:.4e} nm^5")
print("MP2/HF ratio of alpha1*alpha2: "
      f"{mp2_1*mp2_2/(al1*al2):.4f}")
print(f"C6 change with f functions on C: {100*(c6_f/c6-1):.2f} %")
print(f"C8 change with f functions on C: {100*(c8_f/c8-1):.2f} %")
print(f"C6 end-on (axes along R) / mean C6: {c6_end/c6:.4f}")
print(f"C6 face-to-face / mean C6: {c6_stack/c6:.4f}")
print("Permanent quadrupole norm Theta: "
      f"{np.sqrt(theta2)*NM**2:.4e} e nm^2")
print(f"Induction C8: {c8_ind*U8:.4e} eV nm^8")
print(f"Induction C8 / dispersion C8: {c8_ind/c8:.4f}")
print(f"Thermal quadrupole alignment, 300 K, at R: {thermal:.4f} meV")
print(f"Quadrupole-quadrupole R^-10 dispersion at R: {qq10:.4f} meV")
print(f"HF highest occupied orbital energy: {homo*EV:.3f} eV")
print(f"Damping factors R^-6, R^-8 at R: {damp6:.5f}, {damp8:.5f}")
print(f"Mean excitation energy from C6: {e_mean*EV:.2f} eV")
print(f"Retardation ratio R*E_mean/(hbar c): {R*e_mean/LIGHT:.4f}")
print("tests ok")
```

Printed output:

```
Coulomb average, factor at R^-6: 6.00000
Coulomb average, factor at R^-8: 15.00000
Oscillator quanta A, B: 10.0, 15.0 eV
Oscillator C6: 4.8158e-06 eV nm^6
Oscillator C8, dipole A quadrupole B: 5.7338e-08 eV nm^8
Oscillator C8, quadrupole A dipole B: 9.8294e-08 eV nm^8
Oscillator C8, both: 1.5563e-07 eV nm^8
Oscillator C8, state sum: 1.5563e-07 eV nm^8
Ratio of the two assignments (BA/AB): 1.7143
C2H4 C-C and C-H lengths: 0.133, 0.108 nm
C2H4 H-C-C angle: 121.0 degrees
Basis functions, excitations: 82, 592
HF energy of C2H4: -2123.674 eV
Static dipole alpha x, y, z: 3.3264e-03, 3.5302e-03, 5.3889e-03 nm^3
Static mean alpha1: 4.0818e-03 nm^3
Static mean alpha2: 1.1199e-04 nm^5
Finite-field HF mean alpha1: 4.0820e-03 nm^3
Finite-field HF mean alpha2: 1.1199e-04 nm^5
C2H4 pair C6: 1.7534e-04 eV nm^6 = 293.4 atomic units
C2H4 pair C8, one assignment: 1.3108e-05 eV nm^8
C2H4 pair C8, both: 2.6216e-05 eV nm^8 = 15668 atomic units
Length sqrt(C8/C6): 0.3867 nm
Centre shift of one molecule: 0.050 nm
C8 change from that shift: 2.1917e-06 eV nm^8
Distance R: 0.60 nm
C6/R^6 at R: 3.7581 meV
C8/R^8 at R: 1.5608 meV
Ratio of R^-8 to R^-6 term: 0.4153
MP2 static mean alpha1: 3.9914e-03 nm^3
MP2 static mean alpha2: 1.1731e-04 nm^5
MP2/HF ratio of alpha1*alpha2: 1.0244
C6 change with f functions on C: 0.21 %
C8 change with f functions on C: 1.49 %
C6 end-on (axes along R) / mean C6: 1.2550
C6 face-to-face / mean C6: 0.8672
Permanent quadrupole norm Theta: 7.9350e-03 e nm^2
Induction C8: 1.1102e-06 eV nm^8
Induction C8 / dispersion C8: 0.0423
Thermal quadrupole alignment, 300 K, at R: 0.0736 meV
Quadrupole-quadrupole R^-10 dispersion at R: 0.3040 meV
HF highest occupied orbital energy: -10.262 eV
Damping factors R^-6, R^-8 at R: 0.99968, 0.99747
Mean excitation energy from C6: 14.03 eV
Retardation ratio R*E_mean/(hbar c): 0.0427
tests ok
```
